**Splitting of the two end states of a finite dimerised chain**

The program studies an open chain of $N$ two-site cells with weak hopping $v$ inside cells and strong hopping $w$ between them, as a model of a slab with two surface states. With $r=v/w$, the splitting tends to $2w(1-r^2)r^N$, so each added cell multiplies it by $r$ asymptotically. The program asserts that the closed-form end states, their energies and the remaining band levels agree with direct diagonalization, and it checks the existence condition $r<N/(N+1)$ on cases on either side of it. It also asserts the limiting ratio for four values of $r$, the leading finite-$N$ correction, and the single zero-energy state of a chain with only one weak end. Further assertions cover relaxed end bonds, a surface potential, unequal faces and same-sublattice hopping. For $v=2.4$ eV and $w=4.0$ eV, the output shows the ratio rising from 0.538 at $N=2$ to 0.600, and a splitting of 6.7 meV at 13 cells, or 4.1 nm. A difference of 0.1 eV between the end-site energies leaves a separation of 64 meV that greater thickness does not remove. With the gap reduced to 1.1 eV at fixed $v+w$, 31 cells are needed to bring the splitting below 10 meV.

## Numerical verification

```python
"""
Result under test: an open dimerised chain of N cells (2N sites), with weak
hopping v inside each cell and strong hopping w between cells, has two end
states at +eps and -eps. Their splitting 2*eps tends to 2*w*(1-r^2)*r^N,
r = v/w, so each added cell multiplies it by r asymptotically.
Energies are in eV, lengths in nm. kappa is the decay constant per cell.
The chain stands for a slab; one cell is one Si(111) double layer.
"""
import numpy as np
from scipy.optimize import brentq
from scipy import constants as const


def hamiltonian(v, w, cells, end_bond=None, left=0.0, right=0.0, t2=0.0):
    bonds = np.empty(2 * cells - 1)
    bonds[0::2] = v
    bonds[1::2] = w
    if end_bond is not None:
        bonds[0] = bonds[-1] = end_bond
    h = np.diag(bonds, 1) + np.diag(np.full(2 * cells - 2, t2), 2)
    h = h + h.T
    h[0, 0] += left
    h[-1, -1] += right
    return h


def middle_pair(v, w, cells, **changes):
    levels = np.linalg.eigvalsh(hamiltonian(v, w, cells, **changes))
    return levels[cells - 1], levels[cells]


def splitting(v, w, cells, **changes):
    low, high = middle_pair(v, w, cells, **changes)
    return high - low


def asymptotic_splitting(v, w, cells):
    r = v / w
    return 2 * w * (1 - r**2) * r**cells


def decay_constant(v, w, cells):
    def mismatch(kappa):
        return np.sinh(cells * kappa) / np.sinh((cells + 1) * kappa) - v / w
    return brentq(mismatch, 1e-6, np.log(w / v) + 0.1, xtol=1e-14)


def first_below(v, w, limit, **changes):
    cells = 2
    while splitting(v, w, cells, **changes) >= limit:
        cells += 1
        assert cells < 150
    return cells


# Closed-form end states and complete spectrum against diagonalization
for v, w, cells in [(2.4, 4.0, 3), (2.4, 4.0, 8), (1.0, 3.0, 5), (0.9, 1.0, 14)]:
    h = hamiltonian(v, w, cells)
    levels = np.linalg.eigvalsh(h)
    kappa = decay_constant(v, w, cells)
    eps = w * np.sinh(kappa) / np.sinh((cells + 1) * kappa)
    assert abs(levels[cells] - eps) < 1e-10 * w
    assert abs(eps**2 - (v*v + w*w - 2*v*w*np.cosh(kappa))) < 1e-9 * w * w
    n = np.arange(1, cells + 1)
    for sign in (1, -1):
        state = np.empty(2 * cells)
        state[0::2] = (-1.0)**(n - 1) * np.sinh((cells + 1 - n) * kappa)
        state[1::2] = sign * (-1.0)**(cells - n) * np.sinh(n * kappa)
        state /= np.linalg.norm(state)
        energy = state @ h @ state
        assert np.linalg.norm(h @ state - energy * state) < 1e-9 * w
        assert abs(abs(energy) - eps) < 1e-9 * w

    def standing_wave(k):
        return v * np.sin((cells + 1) * k) + w * np.sin(cells * k)
    marks = np.arange(1, cells + 1) * np.pi / (cells + 1)
    waves = np.array([brentq(standing_wave, marks[j], marks[j + 1], xtol=1e-14)
                      for j in range(cells - 1)])
    band = np.sort(np.sqrt(v*v + w*w + 2*v*w*np.cos(waves)))
    assert np.allclose(levels[cells + 1:], band, atol=1e-9 * w)
    assert np.sum(np.abs(levels) < w - v) == 2

# End states need r < N/(N+1); strong end bonds give none
for v, w, cells, expected in [(0.9, 1.0, 8, 0), (0.9, 1.0, 10, 2),
                              (4.0, 2.4, 12, 0)]:
    levels = np.linalg.eigvalsh(hamiltonian(v, w, cells))
    assert np.sum(np.abs(levels) < abs(w - v)) == expected

# Asymptotic ratio and prefactor for several hopping ratios
for r in (0.3, 0.6, 0.8, 0.9):
    cells = int(np.ceil(np.log(1e-5) / np.log(r)))
    here, following = splitting(r, 1.0, cells), splitting(r, 1.0, cells + 1)
    assert abs(following / here / r - 1) < 1e-6
    assert abs(here / asymptotic_splitting(r, 1.0, cells) - 1) < 1e-6

# Example parameters: round values, roughly in the regime of silicon
v, w = 2.4, 4.0
r = v / w
lattice_constant = 0.543
cell_height = lattice_constant / np.sqrt(3)
target = 0.010

# Leading finite-thickness correction; next order is below two per cent of it
check_cells = 8
correction = splitting(v, w, check_cells) / asymptotic_splitting(v, w, check_cells) - 1
predicted_correction = r**(2*check_cells) * (check_cells*(1 - r*r) - r*r)
assert abs(correction / predicted_correction - 1) < 0.02

# An odd chain has one weak end only: one unsplit state at zero energy
odd_cells = 12
odd_bonds = np.tile([v, w], odd_cells)
odd_h = np.diag(odd_bonds, 1) + np.diag(odd_bonds, -1)
odd_levels, odd_states = np.linalg.eigh(odd_h)
single = odd_states[:, odd_cells]
single_energy = odd_levels[odd_cells]
end_weight = single[0]**2
assert abs(single_energy) < 1e-12
assert np.sum(np.abs(odd_levels) < w - v) == 1
assert np.allclose(single[2:10:2] / single[0:8:2], -r, atol=1e-9)
assert np.max(np.abs(single[1::2])) < 1e-10
assert abs(end_weight - (1 - r*r)) < 1e-4  # finite chain: r^(2N+2) remains

slab = first_below(v, w, target)
slab_splitting = splitting(v, w, slab)
far = 20

# Relaxed end bonds: changed prefactor, same ratio
relaxed_bond = 0.9 * v
s = relaxed_bond / w
relaxed_far = splitting(v, w, far, end_bond=relaxed_bond)
relaxed_ratio = splitting(v, w, far + 1, end_bond=relaxed_bond) / relaxed_far
assert abs(relaxed_ratio / r - 1) < 1e-5
relaxed_formula = 2 * w * s*s * r**(far - 2) / (1 + s*s / (1 - r*r))
assert abs(relaxed_far / relaxed_formula - 1) < 1e-5

# Equal surface potential on both end sites: changed decay factor
u = 1.0
shift = dict(left=u, right=u)
shifted_ratio = splitting(v, w, far + 1, **shift) / splitting(v, w, far, **shift)
shifted_q = brentq(lambda q: w*w*(q - r) - u*u*q*(1 - r*q), 0.0, 1.0 - 1e-9)
assert abs(shifted_ratio / shifted_q - 1) < 1e-5
shifted_energy = np.mean(middle_pair(v, w, far, **shift))
assert abs(shifted_energy - u * (1 - r * shifted_q)) < 1e-5

# Unequal faces: a splitting that thickness does not remove
delta = 0.1
faces = dict(left=delta / 2, right=-delta / 2)
unequal = splitting(v, w, slab, **faces)
unequal_formula = np.hypot(slab_splitting, (1 - r*r) * delta)
assert abs(unequal / unequal_formula - 1) < 1e-3  # second order in delta/w
unequal_thick = splitting(v, w, 2 * slab, **faces)
assert abs(unequal_thick / ((1 - r*r) * delta) - 1) < 1e-3

# Same-sublattice hopping: ratio from the slowest evanescent bulk wave
t2 = 0.2
long_ratio = splitting(v, w, far + 1, t2=t2) / splitting(v, w, far, t2=t2)
long_energy = np.mean(middle_pair(v, w, 30, t2=t2))
sums = np.roots([t2*t2, -(2*long_energy*t2 + v*w), long_energy**2 - v*v - w*w])
factors = [min(abs(np.roots([1.0, -total, 1.0]))) for total in sums]
long_q = max(factors)
assert abs(long_ratio / long_q - 1) < 1e-4

# Smaller gap at the same total band width
small_gap = 1.1
w_small = (v + w) / 2 + small_gap / 4
v_small = (v + w) / 2 - small_gap / 4
small_slab = first_below(v_small, w_small, target)

# Rough charging energy of a localised dangling bond, and thermal energy
decay_length = cell_height / np.log(1 / r)
surface_permittivity = (11.7 + 1.0) / 2
charging = const.e / (4 * np.pi * const.epsilon_0 * surface_permittivity
                      * decay_length * 1e-9)
growth_temperature = 900.0
thermal = const.k * growth_temperature / const.e
thermal_slab = first_below(v, w, thermal)
hartree = const.value("Hartree energy in eV")

print(f"weak hopping v = {v:.2f} eV, strong hopping w = {w:.2f} eV")
print(f"hopping ratio r = {r:.3f}; bulk gap = {2*(w-v):.2f} eV")
print(f"lattice constant = {lattice_constant:.3f} nm; cell height = {cell_height:.4f} nm")
print(f"amplitude decay length = {decay_length:.3f} nm")
print(f"smallest N with end states in gap: {int(np.floor(r/(1-r) + 1e-9)) + 1}")
print(f"one surface only: energy below 1e-12 eV: {abs(single_energy) < 1e-12}")
print(f"one surface only: end-site weight = {end_weight:.4f}")
print("N cells | splitting meV | asymptotic meV | ratio to next N")
for cells in (2, 3, 4, 5, 6, 8, 10, 12, 13, 14):
    gap_now = splitting(v, w, cells)
    ratio = splitting(v, w, cells + 1) / gap_now
    print(f"{cells:3d} | {1e3*gap_now:9.3f} | "
          f"{1e3*asymptotic_splitting(v, w, cells):9.3f} | {ratio:.6f}")
kappa_4 = decay_constant(v, w, 4)
print(f"N = 4: kappa = {kappa_4:.6f}, exp(-kappa) = {np.exp(-kappa_4):.6f}")
print(f"N = 8 relative correction: {correction:.3e}, formula {predicted_correction:.3e}")
print(f"target splitting = {1e3*target:.1f} meV; cells needed = {slab}")
print(f"slab thickness = {slab*cell_height:.2f} nm")
print(f"slab splitting = {1e3*slab_splitting:.3f} meV = {slab_splitting/hartree:.3e} hartree")
print("Effects left out of the basic model:")
print(f"end bonds {relaxed_bond:.2f} eV: ratio {relaxed_ratio:.5f}, slab splitting "
      f"{1e3*splitting(v, w, slab, end_bond=relaxed_bond):.3f} meV")
print(f"end-site energy {u:.2f} eV: ratio {shifted_ratio:.5f}, formula {shifted_q:.5f}")
print(f"  pair centre {shifted_energy:.4f} eV, slab splitting "
      f"{1e3*splitting(v, w, slab, **shift):.3f} meV")
print(f"faces differing by {delta:.2f} eV: slab splitting {1e3*unequal:.2f} meV, "
      f"formula {1e3*unequal_formula:.2f} meV")
print(f"  slab of {2*slab} cells: splitting {1e3*unequal_thick:.2f} meV")
print(f"same-sublattice hopping {t2:.2f} eV: ratio {long_ratio:.5f}, "
      f"evanescent factor {long_q:.5f}")
print(f"  pair centre {long_energy:.4f} eV, slab splitting "
      f"{1e3*splitting(v, w, slab, t2=t2):.3f} meV")
print(f"gap {small_gap:.2f} eV: v = {v_small:.3f} eV, w = {w_small:.3f} eV, "
      f"r = {v_small/w_small:.4f}")
print(f"  cells needed = {small_slab}, thickness = {small_slab*cell_height:.2f} nm")
print(f"surface relative permittivity (rough) = {surface_permittivity:.2f}")
print(f"rough charging energy = {charging:.2f} eV")
print(f"thermal energy at {growth_temperature:.0f} K = {1e3*thermal:.1f} meV; "
      f"splitting below it from N = {thermal_slab}")
print("all tests passed")
```

Output:

```
weak hopping v = 2.40 eV, strong hopping w = 4.00 eV
hopping ratio r = 0.600; bulk gap = 3.20 eV
lattice constant = 0.543 nm; cell height = 0.3135 nm
amplitude decay length = 0.614 nm
smallest N with end states in gap: 2
one surface only: energy below 1e-12 eV: True
one surface only: end-site weight = 0.6400
N cells | splitting meV | asymptotic meV | ratio to next N
  2 |  2248.200 |  1843.200 | 0.538291
  3 |  1210.185 |  1105.920 | 0.570978
  4 |   690.989 |   663.552 | 0.586563
  5 |   405.308 |   398.131 | 0.593933
  6 |   240.726 |   238.879 | 0.597335
  8 |    86.112 |    85.996 | 0.599522
 10 |    30.966 |    30.959 | 0.599920
 12 |    11.146 |    11.145 | 0.599987
 13 |     6.687 |     6.687 | 0.599995
 14 |     4.012 |     4.012 | 0.599998
N = 4: kappa = 0.499021, exp(-kappa) = 0.607125
N = 8 relative correction: 1.348e-03, formula 1.343e-03
target splitting = 10.0 meV; cells needed = 13
slab thickness = 4.08 nm
slab splitting = 6.687 meV = 2.457e-04 hartree
Effects left out of the basic model:
end bonds 2.16 eV: ratio 0.60000, slab splitting 5.814 meV
end-site energy 1.00 eV: ratio 0.62440, formula 0.62440
  pair centre 0.6254 eV, slab splitting 9.798 meV
faces differing by 0.10 eV: slab splitting 64.35 meV, formula 64.35 meV
  slab of 26 cells: splitting 64.00 meV
same-sublattice hopping 0.20 eV: ratio 0.60266, evanescent factor 0.60266
  pair centre -0.2400 eV, slab splitting 6.982 meV
gap 1.10 eV: v = 2.925 eV, w = 3.475 eV, r = 0.8417
  cells needed = 31, thickness = 9.72 nm
surface relative permittivity (rough) = 6.35
rough charging energy = 0.37 eV
thermal energy at 900 K = 77.6 meV; splitting below it from N = 9
all tests passed
```
